# The maximum impact parameter in Monte Carlo ion transport through silicon: a program that tests the result

```python
# Result under test: a flight of length L through N atoms per volume meets
# on average one atom within p_max = 1/sqrt(pi*N*L); for L = N**(-1/3)
# and N = 5e22 cm^-3 this is about 1.53 angstrom.
# p: perpendicular distance of an atom from the flight line (angstrom).
# f(p) = 1/(1+(p/b)^2): model fraction of the maximum energy transfer.
import numpy as np
from scipy.constants import physical_constants, angstrom, centi
from scipy.integrate import quad

rng = np.random.default_rng(20)


def cutoff_radius(density, flight):
    return 1.0 / np.sqrt(np.pi * density * flight)


density_cm = 5.0e22
density = density_cm * (angstrom / centi) ** 3
flight = density ** (-1.0 / 3.0)
p_max = cutoff_radius(density, flight)
bohr = physical_constants["Bohr radius"][0] / angstrom
assert abs(p_max - 1.53) < 0.005

# Diamond lattice with the stated density: eight atoms per cubic cell
cell = (8.0 / density) ** (1.0 / 3.0)
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
basis = np.vstack([fcc, fcc + 0.25])
shifts = np.array([[i, j, k] for i in (-1, 0, 1)
                   for j in (-1, 0, 1) for k in (-1, 0, 1)])
atoms = cell * (shifts[:, None, :] + basis[None, :, :]).reshape(-1, 3)


def lattice_encounters(length, number, limit=2.0):
    """Squared impact parameters and segment labels for random segments."""
    squares, labels = [], []
    chunk = 5000
    for first in range(0, number, chunk):
        centre = cell * rng.random((chunk, 3))
        direction = rng.normal(size=(chunk, 3))
        direction /= np.linalg.norm(direction, axis=1)[:, None]
        offset = atoms[None, :, :] - centre[:, None, :]
        along = np.einsum("ijk,ik->ij", offset, direction)
        p2 = np.einsum("ijk,ijk->ij", offset, offset) - along ** 2
        hit = (np.abs(along) < length / 2) & (p2 < limit ** 2)
        squares.append(p2[hit])
        labels.append(np.nonzero(hit)[0] + first)
    return np.concatenate(squares), np.concatenate(labels)


segments = 60000
p2_lattice, label = lattice_encounters(flight, segments)
# Radius that holds as many atoms as there are segments
p_counted = np.sqrt(np.sort(p2_lattice)[segments - 1])
assert abs(p_counted - p_max) < 0.015
inside = p2_lattice < p_max ** 2
lattice_counts = np.bincount(label[inside], minlength=segments)
lattice_mean = lattice_counts.mean()
assert abs(lattice_mean - 1) < 0.02
scaled = p2_lattice[inside] / p_max ** 2
inner_fraction = np.mean(scaled < 0.25)
assert abs(scaled.mean() - 0.5) < 0.01
assert abs(inner_fraction - 0.25) < 0.01
half_count = np.sum(p2_lattice < (flight / 2) ** 2) / segments
assert abs(half_count - np.pi / 4) < 0.02

p_double = cutoff_radius(density, 2 * flight)
p2_double, _ = lattice_encounters(2 * flight, 30000)
double_mean = np.sum(p2_double < p_double ** 2) / 30000
assert abs(double_mean - 1) < 0.025

# Random medium: periodic box cut into slabs one flight thick
b = 0.3


def transfer(p_squared):
    return 1.0 / (1.0 + p_squared / b ** 2)


slabs, axes = 40, 2000
side = slabs * flight
gas = side * rng.random((slabs ** 3, 3))
slab_index = np.floor(gas[:, 2] / flight).astype(int)
gas_counts, gas_sums = [], []
for s in range(slabs):
    xy = gas[slab_index == s, :2]
    line = side * rng.random((axes, 2))
    dx = np.abs(line[:, 0, None] - xy[None, :, 0])
    dy = np.abs(line[:, 1, None] - xy[None, :, 1])
    dx = np.minimum(dx, side - dx)
    dy = np.minimum(dy, side - dy)
    p2 = dx * dx + dy * dy
    row, col = np.nonzero(p2 < p_max ** 2)
    gas_counts.append(np.bincount(row, minlength=axes))
    gas_sums.append(np.bincount(row, weights=transfer(p2[row, col]),
                                minlength=axes))
gas_counts = np.concatenate(gas_counts)
gas_sums = np.concatenate(gas_sums)
gas_none = np.mean(gas_counts == 0)
gas_one = np.mean(gas_counts == 1)
gas_more = np.mean(gas_counts > 1)
assert abs(gas_counts.mean() - 1) < 0.02
assert abs(gas_counts.var() - 1) < 0.05
assert abs(gas_none - np.exp(-1)) < 0.015
assert abs(gas_one - np.exp(-1)) < 0.015

# One collision per flight: closed forms, quadrature and sampling
ratio = (p_max / b) ** 2
mean_f = np.log(1 + ratio) / ratio
mean_f2 = 1 / (1 + ratio)
var_one = mean_f2 - mean_f ** 2
for power, closed in ((1, mean_f), (2, mean_f2)):
    integral = quad(lambda p: 2 * p / p_max ** 2 * transfer(p * p) ** power,
                    0, p_max)[0]
    assert abs(integral - closed) < 1e-9
uniform = rng.random(400000)
sampled = transfer((p_max * np.sqrt(uniform)) ** 2)
wrong = transfer((p_max * uniform) ** 2)
assert abs(sampled.mean() - mean_f) < 0.002
assert abs(sampled.var() - var_one) < 0.002
assert abs(gas_sums.mean() - mean_f) < 0.005
assert abs(gas_sums.var() - mean_f2) < 0.004
assert wrong.mean() > 1.5 * mean_f

# Sensitivity to density, with the flight tied to the density
step = 0.01


def tied_radius(n):
    return cutoff_radius(n, n ** (-1.0 / 3.0))


slope = (np.log(tied_radius(density * (1 + step)))
         - np.log(tied_radius(density * (1 - step)))) / (
             np.log(1 + step) - np.log(1 - step))
assert abs(slope + 1 / 3) < 1e-8


def show(name, value, unit="", digits=4):
    print(f"{name}: {value:.{digits}f} {unit}".rstrip())


print(f"Atomic density: {density_cm:.1e} cm^-3")
show("Atomic density", density, "angstrom^-3")
show("Volume per atom", 1 / density, "angstrom^3", 2)
show("Free path L", flight, "angstrom")
show("Square root of pi", np.sqrt(np.pi))
show("Maximum impact parameter", p_max, "angstrom")
show("Maximum impact parameter", p_max / bohr, "bohr")
show("Collision area", np.pi * p_max ** 2, "angstrom^2")
print(f"Lattice segments sampled: {segments}")
show("Diamond cubic cell edge", cell, "angstrom")
show("Radius found by lattice counting", p_counted, "angstrom", 3)
show("Lattice mean count within p_max", lattice_mean, "", 3)
show("Lattice fraction of flights with no atom",
     np.mean(lattice_counts == 0), "", 3)
show("Lattice fraction of flights with one atom",
     np.mean(lattice_counts == 1), "", 3)
show("Lattice fraction of flights with two or more",
     np.mean(lattice_counts > 1), "", 3)
show("Lattice mean of p^2/p_max^2", scaled.mean(), "", 3)
show("Lattice fraction of encounters below p_max/2", inner_fraction, "", 3)
show("Radius L/2", flight / 2, "angstrom")
show("Counted atoms per flight within L/2", half_count, "", 3)
show("pi/4", np.pi / 4)
show("Cutoff for doubled flight 2L", p_double, "angstrom")
show("Lattice mean count for doubled flight", double_mean, "", 3)
print(f"Random-medium flights sampled: {gas_counts.size}")
show("Random-medium mean count", gas_counts.mean(), "", 3)
show("Random-medium count variance", gas_counts.var(), "", 3)
show("Random-medium fraction with no atom", gas_none, "", 3)
show("Random-medium fraction with one atom", gas_one, "", 3)
show("Random-medium fraction with two or more", gas_more, "", 3)
show("exp(-1)", np.exp(-1))
show("Model length b", b, "angstrom", 1)
show("Ratio p_max^2/b^2", ratio, "", 3)
show("Mean f per flight, one-collision formula", mean_f)
show("Mean f per flight, random medium counted", gas_sums.mean())
show("Mean f^2 per collision, formula", mean_f2)
show("Variance of f, one-collision formula", var_one)
show("Variance of summed f, random medium counted", gas_sums.var())
show("Mean f with wrong rule p = p_max R, sampled", wrong.mean(), "", 3)
show("Wrong-rule mean divided by correct mean",
     wrong.mean() / mean_f, "", 2)
show("Logarithmic slope of p_max against density", slope)
print("finished without a failed check")
```

Output:

```
Atomic density: 5.0e+22 cm^-3
Atomic density: 0.0500 angstrom^-3
Volume per atom: 20.00 angstrom^3
Free path L: 2.7144 angstrom
Square root of pi: 1.7725
Maximum impact parameter: 1.5314 angstrom
Maximum impact parameter: 2.8940 bohr
Collision area: 7.3681 angstrom^2
Lattice segments sampled: 60000
Diamond cubic cell edge: 5.4288 angstrom
Radius found by lattice counting: 1.529 angstrom
Lattice mean count within p_max: 1.003
Lattice fraction of flights with no atom: 0.251
Lattice fraction of flights with one atom: 0.496
Lattice fraction of flights with two or more: 0.253
Lattice mean of p^2/p_max^2: 0.501
Lattice fraction of encounters below p_max/2: 0.249
Radius L/2: 1.3572 angstrom
Counted atoms per flight within L/2: 0.786
pi/4: 0.7854
Cutoff for doubled flight 2L: 1.0829 angstrom
Lattice mean count for doubled flight: 0.992
Random-medium flights sampled: 80000
Random-medium mean count: 1.004
Random-medium count variance: 1.003
Random-medium fraction with no atom: 0.367
Random-medium fraction with one atom: 0.366
Random-medium fraction with two or more: 0.268
exp(-1): 0.3679
Model length b: 0.3 angstrom
Ratio p_max^2/b^2: 26.059
Mean f per flight, one-collision formula: 0.1266
Mean f per flight, random medium counted: 0.1281
Mean f^2 per collision, formula: 0.0370
Variance of f, one-collision formula: 0.0209
Variance of summed f, random medium counted: 0.0380
Mean f with wrong rule p = p_max R, sampled: 0.270
Wrong-rule mean divided by correct mean: 2.13
Logarithmic slope of p_max against density: -0.3333
finished without a failed check
```
